**Spin-orbit splitting of a π² triplet through its ¹Σ⁺ partner**

The program examines $D_{\rm SO}=[\sqrt{\Delta^2+4a^2}-\Delta]/2\approx a^2/\Delta$, where $a$ is the spin-orbit splitting of one π* electron and $\Delta$ is the energy of $b\,^1\Sigma^+$ above $X\,^3\Sigma^-$. It asserts the π² level pattern, the one-electron splitting and the formula for $D_{\rm SO}$ against diagonalization of an explicit Fock-space Hamiltonian. Radial quadrature, a nearly point-like charge and an explicit spin sum test the spin-orbit integrals and the mean-field factors. For O2, SO and S2, it asserts that the coupling of $X$ to ¹Δ is negligible and that the correlated coupling of $X$ to $b$ agrees with $a$ within 20%. An estimate of $a$ from atomic constants must agree with the molecular value within 25%. The output gives $D_{\rm SO}$ of about 2.0, 7.6 and 17 cm⁻¹ for O2, SO and S2 at the CASSCF(8,6)/cc-pVDZ level. These values omit direct spin-spin coupling and spin-orbit coupling to states outside the model.

## Numerical verification

```python
# Result under test: for two electrons in a degenerate pi* pair,
#   D_SO = E(M_S=+-1) - E(M_S=0) = (sqrt(Delta^2 + 4 a^2) - Delta)/2,
# which tends to a^2/Delta for a << Delta.
# a     : spin-orbit splitting of one pi* electron, H_SO = a sum l_z s_z
# Delta : energy of b 1Sigma+ above X 3Sigma- without spin-orbit coupling
# K     : exchange integral of the two real pi* orbitals
# zeta  : atomic p-shell spin-orbit constant
# The matrix A is real and antisymmetric; the z spin-orbit operator is -i A s_z.
# Atomic units are used internally; printed energies are in cm^-1.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from pyscf import gto, scf, mcscf, fci, ao2mo

ALPHA = constants.fine_structure
TO_CM = constants.physical_constants[
    'hartree-inverse meter relationship'][0] / 100.0
CM_TO_GHZ = constants.c * 100.0 / 1.0e9


def splitting(a, gap):
    return (np.sqrt(gap**2 + 4*a**2) - gap) / 2


def fock_space_levels(a, exchange, n_electrons):
    """Exact levels of electrons in real orbitals x, y, from operators."""
    lower = np.array([[0., 1.], [0., 0.]])
    parity = np.diag([1., -1.])
    ann = []
    for mode in range(4):
        op = np.eye(1)
        for k in range(4):
            factor = parity if k < mode else lower if k == mode else np.eye(2)
            op = np.kron(op, factor)
        ann.append(op)
    cre = [op.T for op in ann]
    eri = np.zeros((2, 2, 2, 2))
    j_xy = 0.7
    for p in range(2):
        q = 1 - p
        eri[p, p, p, p] = j_xy + 2*exchange
        eri[p, p, q, q] = j_xy
        eri[p, q, p, q] = eri[p, q, q, p] = exchange
    ham = np.zeros((16, 16), complex)
    for p, q, r, s in np.ndindex(2, 2, 2, 2):
        for u in range(2):
            for v in range(2):
                ham += 0.5*eri[p, q, r, s] * (
                    cre[2*p+u] @ cre[2*r+v] @ ann[2*s+v] @ ann[2*q+u])
    for u, spin in enumerate([0.5, -0.5]):
        ham += -1j*a*spin*(cre[u] @ ann[2+u] - cre[2+u] @ ann[u])
    number = sum(c @ d for c, d in zip(cre, ann))
    keep = np.where(np.abs(np.diag(number) - n_electrons) < 1e-12)[0]
    return np.linalg.eigvalsh(ham[np.ix_(keep, keep)])


# Model levels, splitting and its weak-coupling correction.
test_a, test_k = 0.30, 0.25
bare = fock_space_levels(0.0, test_k, 2)
assert np.allclose(bare - bare[0],
                   [0, 0, 0, 2*test_k, 2*test_k, 4*test_k], atol=1e-12)
single = fock_space_levels(test_a, test_k, 1)
assert np.allclose(single, [-test_a/2]*2 + [test_a/2]*2, atol=1e-12)
for signed_a in (test_a, -test_a):
    levels = fock_space_levels(signed_a, test_k, 2)
    assert abs(levels[1] - levels[2]) < 1e-12
    assert abs(levels[1] - bare[0]) < 1e-12
    assert np.allclose(levels[3:5], bare[3:5], atol=1e-12)
    assert abs(levels[1] - levels[0] - splitting(test_a, 4*test_k)) < 1e-12
weak = fock_space_levels(0.05, test_k, 2)
assert abs(weak[1] - weak[0] - (0.05**2 - 0.05**4)) < 5e-8


def two_electron_field(g, density):
    coulomb = np.einsum('ijkl,kl->ij', g, density)
    exchange = np.einsum('ijkl,jk->il', g, density)
    exchange += np.einsum('ijkl,li->kj', g, density)
    return coulomb - 1.5*exchange


def spin_orbit_matrix(mol, density):
    nuclear = np.zeros((mol.nao, mol.nao))
    for atom in range(mol.natm):
        with mol.with_rinv_at_nucleus(atom):
            nuclear += mol.atom_charge(atom) * mol.intor(
                'int1e_prinvxp', comp=3)[2]
    g = mol.intor('int2e_p1vxp1', comp=3)[2]
    return ALPHA**2/2 * (nuclear - two_electron_field(g, density))


# Integral normalization and sign: a very tight s charge is almost a nucleus.
exponent = 0.8
probe = gto.M(atom='H 0 0 0', spin=1, verbose=0,
              basis={'H': [[0, [1.0e7, 1.0]], [1, [exponent, 1.0]]]})
with probe.with_rinv_at_nucleus(0):
    point = probe.intor('int1e_prinvxp', comp=3)[2][1, 2]
cloud = probe.intor('int2e_p1vxp1', comp=3)[2][1, 2, 0, 0]
top = quad(lambda r: r*np.exp(-2*exponent*r*r), 0, np.inf)[0]
bottom = quad(lambda r: r**4*np.exp(-2*exponent*r*r), 0, np.inf)[0]
assert abs(abs(point) - top/bottom) < 1e-7
assert abs(cloud/point - 1) < 1e-4

# Mean-field factors from an explicit sum over the spins of a closed core.
small = gto.M(atom='O 0 0 0', basis='sto-3g', verbose=0)
vals, vecs = np.linalg.eigh(small.intor('int1e_ovlp'))
orth = vecs @ np.diag(vals**-0.5) @ vecs.T
g_small = small.intor('int2e_p1vxp1', comp=3)[2]
g_small = np.einsum('ijkl,ip,jq,kr,ls->pqrs', g_small,
                    orth, orth, orth, orth, optimize=True)


def pair_element(p, q, r, s, spin1, spin2):
    return -(g_small[p, q, r, s]*(spin1 + 2*spin2)
             + g_small[r, s, p, q]*(spin2 + 2*spin1))


core = [0, 1, 4]
direct_sum = 0.0
for c in core:
    for spin in (0.5, -0.5):
        direct_sum += pair_element(2, 3, c, c, 0.5, spin)
        if spin == 0.5:
            direct_sum -= pair_element(2, c, c, 3, 0.5, spin)
core_density = np.zeros((5, 5))
core_density[core, core] = 2.0
field = two_electron_field(g_small, core_density)[2, 3]
assert abs(direct_sum) > 1e-3
assert abs(direct_sum + field/2) < 1e-10


def atomic_p_shell(symbol):
    """Spherical atom from closed-shell equations with p^4 fractional occupation.

    This is not the Hartree-Fock average of p^4: some self-repulsion remains,
    so the p orbitals are too diffuse and zeta is too small.
    """
    mol = gto.M(atom=symbol + ' 0 0 0', basis='cc-pvdz', verbose=0)
    n_closed = (mol.nelectron - 4)//2
    occupation = np.zeros(mol.nao)
    occupation[:n_closed] = 2.0
    occupation[n_closed:n_closed+3] = 4.0/3.0
    mf = scf.RHF(mol)
    mf.get_occ = lambda mo_energy=None, mo_coeff=None: occupation.copy()
    mf.kernel()
    assert mf.converged
    shell = mf.mo_coeff[:, n_closed:n_closed+3]
    p_energy = mf.mo_energy[n_closed:n_closed+3]
    assert np.ptp(p_energy) < 1e-6
    density = (mf.mo_coeff*occupation) @ mf.mo_coeff.T
    matrix = shell.T @ spin_orbit_matrix(mol, density) @ shell
    return shell, np.linalg.svd(matrix, compute_uv=False)[0]


atoms = {symbol: atomic_p_shell(symbol) for symbol in ('O', 'S')}


def molecule(first, second, length):
    mol = gto.M(atom=[[first, (0, 0, 0)], [second, (0, 0, length)]],
                basis='cc-pvdz', spin=2, unit='Angstrom', verbose=0)
    mf = scf.ROHF(mol).run()
    assert mf.converged
    ncas, nelec = 6, (4, 4)
    mc = mcscf.CASSCF(mf, ncas, nelec)
    mc.max_cycle_macro = 100
    mc = mc.state_average_([0.25]*4)
    mc.verbose = 0
    mc.kernel()
    assert mc.converged
    ci = mcscf.CASCI(mf, ncas, nelec)
    ci.verbose = 0
    ci.canonicalization = False
    ci.fcisolver.nroots = 4
    ci.kernel(mc.mo_coeff)
    energy, states = np.array(ci.e_tot), ci.ci
    spins = [fci.spin_op.spin_square(v, ncas, nelec)[0] for v in states]
    assert np.allclose(spins, [2, 0, 0, 0], atol=1e-5)
    assert abs(energy[1] - energy[2]) < 1e-5
    n_core = ci.ncore
    active = mc.mo_coeff[:, n_core:n_core+ncas]
    inactive = mc.mo_coeff[:, :n_core]
    rdm = sum(fci.direct_spin1.make_rdm1(v, ncas, nelec)
              for v in states)/4
    density = 2*inactive @ inactive.T + active @ rdm @ active.T
    so_ao = spin_orbit_matrix(mol, density)
    occupation, natural = np.linalg.eigh(rdm)
    chosen = np.argsort(abs(occupation - 1))[:2]
    pi_star = active @ natural[:, chosen]
    a = abs(pi_star[:, 0] @ so_ao @ pi_star[:, 1])
    so_active = active.T @ so_ao @ active
    couplings = []
    for v in states[1:]:
        up, down = fci.direct_spin1.trans_rdm1s(states[0], v, ncas, nelec)
        couplings.append(abs(0.5*np.sum((up-down)*so_active)))
    # Small leakage is allowed for the iterative orbital optimization.
    assert max(couplings[:2]) < 1e-3*a
    # Correlation adds configurations outside pi^2, hence a model tolerance.
    assert abs(couplings[2]/a - 1) < 0.20
    eri = ao2mo.kernel(mol, pi_star, compact=False).reshape(2, 2, 2, 2)
    exchange = eri[0, 1, 0, 1]
    assert abs(eri[0, 0, 0, 0]-eri[0, 0, 1, 1]-2*exchange) < 1e-5
    # Expand pi* in the valence p shells of the two free atoms.
    shell1, zeta1 = atoms[first]
    shell2, zeta2 = atoms[second]
    basis = np.zeros((mol.nao, 6))
    basis[:shell1.shape[0], :3] = shell1
    basis[shell1.shape[0]:, 3:] = shell2
    overlap = mol.intor('int1e_ovlp')
    metric = basis.T @ overlap @ basis
    coeff = np.linalg.solve(metric, basis.T @ overlap @ pi_star[:, 0])
    captured = coeff @ metric @ coeff
    assert captured > 0.90
    coeff /= np.sqrt(captured)
    weight1, weight2 = np.sum(coeff[:3]**2), np.sum(coeff[3:]**2)
    assert weight1 + weight2 > 1
    a_lcao = weight1*zeta1 + weight2*zeta2
    # Two-centre terms and orbital contraction are absent from this estimate.
    assert abs(a_lcao/a - 1) < 0.25
    return dict(a=a*TO_CM, gap=(energy[3]-energy[0])*TO_CM,
                delta=(energy[1]-energy[0])*TO_CM,
                bare=4*exchange*TO_CM, coupling=couplings[2]*TO_CM,
                w1=weight1, w2=weight2, lcao=a_lcao*TO_CM)


print(f"Model test: a = {test_a:.2f}, Delta = {4*test_k:.2f} (model units)")
print(f"Model test: exact D = {levels[1]-levels[0]:.6f} (model units)")
for symbol in ('O', 'S'):
    print(f"{symbol} atom: zeta = {atoms[symbol][1]*TO_CM:.1f} cm^-1")
results = {}
for name, first, second, length in [('O2', 'O', 'O', 1.2),
                                    ('SO', 'S', 'O', 1.5),
                                    ('S2', 'S', 'S', 1.9)]:
    data = molecule(first, second, length)
    results[name] = data
    a, gap = data['a'], data['gap']
    d = splitting(a, gap)
    data['D'] = d
    assert abs(d/(a*a/gap) - 1) < 0.01
    print(f"{name}: bond length = {length:.1f} Angstrom")
    print(f"{name}: 1Delta energy above X = {data['delta']:.0f} cm^-1")
    print(f"{name}: b energy above X, Delta = {gap:.0f} cm^-1")
    print(f"{name}: uncorrelated pi^2 gap 4K = {data['bare']:.0f} cm^-1")
    print(f"{name}: pi* spin-orbit constant a = {a:.1f} cm^-1")
    print(f"{name}: correlated X-b coupling = {data['coupling']:.1f} cm^-1")
    print(f"{name}: pi* squared coefficients {first}, {second} = "
          f"{data['w1']:.3f}, {data['w2']:.3f} (no unit)")
    print(f"{name}: LCAO estimate of a = {data['lcao']:.1f} cm^-1")
    print(f"{name}: a^2/Delta = {a*a/gap:.3f} cm^-1")
    print(f"{name}: two-level D_SO = {d:.3f} cm^-1")
    print(f"{name}: two-level D_SO = {d*CM_TO_GHZ:.1f} GHz")
    print(f"{name}: D_SO with correlated coupling = "
          f"{splitting(data['coupling'], gap):.3f} cm^-1")
    print(f"{name}: D_SO with gap 4K = "
          f"{splitting(a, data['bare']):.3f} cm^-1")
reference = results['O2']
for name in ('SO', 'S2'):
    data = results[name]
    coupling_factor = (data['a']/reference['a'])**2
    gap_factor = reference['gap']/data['gap']
    ratio = data['D']/reference['D']
    assert abs(ratio/(coupling_factor*gap_factor) - 1) < 0.01
    print(f"{name}/O2: coupling factor = {coupling_factor:.2f} (no unit)")
    print(f"{name}/O2: gap factor = {gap_factor:.2f} (no unit)")
    print(f"{name}/O2: D_SO ratio = {ratio:.2f} (no unit)")
assert results['O2']['D'] < results['SO']['D'] < results['S2']['D']
print("success")
```

It prints:

```
Model test: a = 0.30, Delta = 1.00 (model units)
Model test: exact D = 0.083095 (model units)
O atom: zeta = 127.6 cm^-1
S atom: zeta = 332.7 cm^-1
O2: bond length = 1.2 Angstrom
O2: 1Delta energy above X = 7346 cm^-1
O2: b energy above X, Delta = 13648 cm^-1
O2: uncorrelated pi^2 gap 4K = 20851 cm^-1
O2: pi* spin-orbit constant a = 164.5 cm^-1
O2: correlated X-b coupling = 161.3 cm^-1
O2: pi* squared coefficients O, O = 0.662, 0.662 (no unit)
O2: LCAO estimate of a = 168.9 cm^-1
O2: a^2/Delta = 1.983 cm^-1
O2: two-level D_SO = 1.983 cm^-1
O2: two-level D_SO = 59.5 GHz
O2: D_SO with correlated coupling = 1.907 cm^-1
O2: D_SO with gap 4K = 1.298 cm^-1
SO: bond length = 1.5 Angstrom
SO: 1Delta energy above X = 5858 cm^-1
SO: b energy above X, Delta = 10958 cm^-1
SO: uncorrelated pi^2 gap 4K = 16347 cm^-1
SO: pi* spin-orbit constant a = 288.2 cm^-1
SO: correlated X-b coupling = 282.9 cm^-1
SO: pi* squared coefficients S, O = 0.719, 0.578 (no unit)
SO: LCAO estimate of a = 313.0 cm^-1
SO: a^2/Delta = 7.582 cm^-1
SO: two-level D_SO = 7.577 cm^-1
SO: two-level D_SO = 227.1 GHz
SO: D_SO with correlated coupling = 7.298 cm^-1
SO: D_SO with gap 4K = 5.081 cm^-1
S2: bond length = 1.9 Angstrom
S2: 1Delta energy above X = 4899 cm^-1
S2: b energy above X, Delta = 9096 cm^-1
S2: uncorrelated pi^2 gap 4K = 13423 cm^-1
S2: pi* spin-orbit constant a = 395.1 cm^-1
S2: correlated X-b coupling = 389.3 cm^-1
S2: pi* squared coefficients S, S = 0.658, 0.658 (no unit)
S2: LCAO estimate of a = 437.6 cm^-1
S2: a^2/Delta = 17.163 cm^-1
S2: two-level D_SO = 17.131 cm^-1
S2: two-level D_SO = 513.6 GHz
S2: D_SO with correlated coupling = 16.631 cm^-1
S2: D_SO with gap 4K = 11.620 cm^-1
SO/O2: coupling factor = 3.07 (no unit)
SO/O2: gap factor = 1.25 (no unit)
SO/O2: D_SO ratio = 3.82 (no unit)
S2/O2: coupling factor = 5.77 (no unit)
S2/O2: gap factor = 1.50 (no unit)
S2/O2: D_SO ratio = 8.64 (no unit)
success
```
